# Radiative capture at a deep level and its crossover with multiphonon capture: a program that tests the result

```python
"""
Radiative and multiphonon capture of an electron by a deep level.

Results under test, in atomic units:
  C_rad = spin * 4*n*(E - S*Om)*P2*v / (3*c**3)
  C_nr  = spin * 2*pi*eta2*v*Om*(p - S)**2 * W_p,   p = E/Om
The crossover is where the two coefficients are equal for an electron
at the band edge; thermal motion of the electron is left out of it.

E: zero-phonon transition energy; Om: phonon energy; S: Huang-Rhys factor
n: refractive index; P2: squared interband momentum; c: speed of light
v: effective overlap volume; W_p: thermal weight of the p-phonon line
eta2: squared ratio of assumed off-diagonal to diagonal phonon coupling,
      with the overlap factor v/(supercell volume) divided out
spin: fraction of electrons whose spin allows capture
The model parameters are rough values in the regime of an acceptor in GaN.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import iv

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
TIME = const.physical_constants["atomic unit of time"][0]
KB = const.k / const.e
C_LIGHT = 1 / const.alpha
TO_CM3S = (BOHR * 1e-8)**3 / TIME

gap, index, kane_energy = 3.4, 2.4, 15.0
cell_A3, hop_v, mass_e = 23.0, 0.3, 0.2
phonon, huang, temp = 0.04, 10.0, 300.0
spin, energy = 0.5, 2.0
eps_static, trap_density, carrier_density = 9.5, 1e16, 1e17

P2 = kane_energy / HARTREE / 2
cell = cell_A3 / BOHR**3
spacing = cell**(1 / 3)
mass_h = 1 / (2 * hop_v / HARTREE * spacing**2)
hop_c = HARTREE / (2 * mass_e * spacing**2)
rad_strength = 4 * index * P2 / (3 * C_LIGHT**3)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def emission_rate(omega, p_squared):
    return 4 * index * omega * p_squared / (3 * C_LIGHT**3)


# Spontaneous emission from an explicit sum over photon modes in a box.
omega_test = 1.6 / HARTREE
p_test = np.array([0.3, -0.2, 0.5])
radius, width = 24, 2.0
dk = index * omega_test / C_LIGHT / radius
axis = np.arange(-36, 37)
qx, qy, qz = np.meshgrid(axis, axis, axis, indexing="ij")
q = np.sqrt(qx**2 + qy**2 + qz**2).astype(float)
keep = q > 0
along = (qx * p_test[0] + qy * p_test[1] + qz * p_test[2])[keep] / q[keep]
transverse = p_test @ p_test - along**2
w_modes = C_LIGHT * dk * q[keep] / index
sig_w = C_LIGHT * dk * width / index
delta = np.exp(-(w_modes - omega_test)**2 / (2 * sig_w**2))
delta /= np.sqrt(2 * np.pi) * sig_w
inverse_box = (dk / (2 * np.pi))**3
mode_rate = np.sum(2 * np.pi * 2 * np.pi * inverse_box
                   / (index**2 * w_modes) * transverse * delta)
mode_ratio = mode_rate / emission_rate(omega_test, p_test @ p_test)
assert abs(mode_ratio - 1) < 1e-3


# Infinite lattice: perturbation strength and effective volume of a level.
def lattice_level(depth, hopping, mesh=40):
    cosine = np.cos(2 * np.pi * (np.arange(mesh) + 0.5) / mesh)
    total = (cosine[:, None, None] + cosine[None, :, None]
             + cosine[None, None, :])
    denominator = depth + 2 * hopping * (3 - total)
    shift = 1 / np.mean(1 / denominator)
    volume = cell / (depth**2 * np.mean(1 / denominator**2))
    return shift, volume


def neighbour_matrix(size):
    number = size**3
    sites = np.arange(number).reshape(size, size, size)
    matrix = np.zeros((number, number))
    for direction in range(3):
        for step in (1, -1):
            other = np.roll(sites, step, axis=direction)
            matrix[sites.ravel(), other.ravel()] += 1
    return matrix


# Finite supercell: both electronic states by diagonalisation.
def supercell_states(size, shift):
    links = neighbour_matrix(size)
    number = size**3
    valence = hop_v * (links - 6 * np.eye(number))
    valence[0, 0] += shift
    level, defect = eigh(valence, subset_by_index=[number - 1, number - 1])
    conduction = hop_c * (6 * np.eye(number) - links)
    _, band = eigh(conduction, subset_by_index=[0, 0])
    return level[0], defect[:, 0], band[:, 0]


depth = gap - energy
shift, volume = lattice_level(depth, hop_v)
photon = energy - huang * phonon
rad_main = spin * rad_strength * photon / HARTREE * volume * TO_CM3S
supercells = []
for size in (4, 6, 10):
    level, defect, band = supercell_states(size, shift)
    p_squared = P2 * (band @ defect)**2
    rate = spin * emission_rate(photon / HARTREE, p_squared)
    supercells.append((size, level, rate / TIME,
                       rate * size**3 * cell * TO_CM3S))
assert abs(supercells[-1][1] - depth) < 1e-5
assert abs(supercells[-1][3] / rad_main - 1) < 1e-4
assert abs(supercells[1][3] / supercells[2][3] - 1) < 1e-2

# Momentum dependence of the overlap, from the largest supercell.
size = supercells[-1][0]
x_site = np.arange(size**3) // size**2
wave = 2 * np.pi / size
overlap_ratio = (abs(np.sum(defect * np.exp(1j * wave * x_site)))
                 / abs(np.sum(defect)))**2
band_drop = 2 * hop_v * (1 - np.cos(wave))
assert abs(overlap_ratio / (depth / (depth + band_drop))**2 - 1) < 1e-4


def occupation(quantum, temperature):
    return 1 / np.expm1(quantum / (KB * temperature))


def log_line(p, S, N):
    return (-S * (2 * N + 1) + p / 2 * np.log((N + 1) / N)
            + np.log(iv(p, 2 * S * np.sqrt(N * (N + 1)))))


def multiphonon(E, vol):
    p = E / phonon
    N = occupation(phonon, temp)
    return (spin * 2 * np.pi * vol * phonon / HARTREE
            * (p - huang)**2 * np.exp(log_line(p, huang, N)) * TO_CM3S)


# Thermal phonon sums from a numerically diagonalised displaced oscillator.
basis = 320
root = np.sqrt(np.arange(1, basis))
x_op = np.diag(root, 1) + np.diag(root, -1)
final_h = (np.diag(np.arange(basis)) + np.sqrt(huang) * x_op
           + huang * np.eye(basis))
final_e, final_v = np.linalg.eigh(final_h)
assert np.max(abs(final_e[:115] - np.arange(115))) < 1e-8
N_th = occupation(phonon, temp)
m_states = np.arange(70)
weights = (N_th / (N_th + 1))**m_states / (N_th + 1)
x_final = x_op @ final_v


def explicit_sum(p):
    return np.sum(weights * x_final[m_states, m_states + p]**2)


for p in (3, 15, 25, 37, 42):
    formula = (p - huang)**2 / huang * np.exp(log_line(p, huang, N_th))
    assert abs(explicit_sum(p) / formula - 1) < 1e-5
changes = np.arange(basis)[None, :] - m_states[:, None]
mean_phonons = np.sum(weights[:, None] * final_v[m_states]**2 * changes)
assert abs(mean_phonons - huang) < 1e-6


# Crossover beyond the upper multiphonon maximum, the one at E > S*Om.
def balance(p, S, N, eta2=1.0, rad_factor=1.0):
    return (np.log(2 * np.pi * eta2 * (p - S)) + log_line(p, S, N)
            - np.log(rad_strength * rad_factor))


def crossover(S=huang, quantum=phonon, temperature=temp,
              eta2=1.0, rad_factor=1.0):
    N = occupation(quantum, temperature)
    start = S + np.sqrt(S * (2 * N + 1))
    return quantum * brentq(balance, start, S + 90,
                            args=(S, N, eta2, rad_factor))


cross = crossover()
p_cross = cross / phonon
p_grid = np.linspace(huang + 0.01, huang + 90, 2000)
signs = np.sign(balance(p_grid, huang, N_th))
assert np.count_nonzero(np.diff(signs)) == 1

# Bracket the crossover with explicit phonon sums and supercell overlaps.
for p, radiative_wins in ((int(np.floor(p_cross)), False),
                          (int(np.ceil(p_cross)), True)):
    E_line = p * phonon
    local_shift, _ = lattice_level(gap - E_line, hop_v)
    _, state_d, state_c = supercell_states(6, local_shift)
    box = 6**3 * cell
    overlap = (state_c @ state_d)**2
    rad_rate = emission_rate((E_line - huang * phonon) / HARTREE,
                             P2 * overlap)
    coupling2 = huang * (phonon / HARTREE)**2 * overlap
    nr_rate = (2 * np.pi * coupling2 * explicit_sum(p)
               / (phonon / HARTREE))
    assert (box * rad_rate > box * nr_rate) == radiative_wins


def pocket_balance(p):
    return (np.log(2 * np.pi * (p - huang) / rad_strength)
            - huang * (2 * N_th + 1) + p * np.log(huang * (N_th + 1))
            - p * np.log(p) + p - 0.5 * np.log(2 * np.pi * p)
            + huang**2 * N_th * (N_th + 1) / (p + 1))


pocket = phonon * brentq(pocket_balance, huang + 8, huang + 90)
assert abs(pocket - cross) < 0.05 * phonon

# Effect of replacing the discrete phonon comb by a continuous function.
lines = np.arange(11, 90)
line_values = (lines - huang)**2 * np.exp(log_line(lines, huang, N_th))
broad_ratios = []
for p in np.arange(p_cross - 2, p_cross + 2, 0.25):
    gauss = np.exp(-(lines - p)**2 / (2 * 0.5**2))
    gauss /= np.sqrt(2 * np.pi) * 0.5
    smooth = (p - huang)**2 * np.exp(log_line(p, huang, N_th))
    broad_ratios.append(np.sum(gauss * line_values) / smooth)
assert 0.95 < min(broad_ratios) and max(broad_ratios) < 1.35

# Scan in energy, with the level depth changing at fixed gap.
scan = []
for E in (1.2, 1.6, 2.0, 2.4):
    _, vol = lattice_level(gap - E, hop_v)
    rad = (spin * rad_strength * (E - huang * phonon) / HARTREE
           * vol * TO_CM3S)
    scan.append((E, vol * BOHR**3, rad, multiphonon(E, vol)))
assert all(1e-14 < row[2] < 1e-13 for row in scan)
assert all((row[2] > row[3]) == (row[0] > cross) for row in scan)

light_hop = 1.5
_, light_volume = lattice_level(depth, light_hop)
light_mass = HARTREE / (2 * light_hop * spacing**2)
light_rad = rad_main * light_volume / volume
assert light_rad > 1e-13


# Coulomb factor for a charged centre, tested against the Coulomb wave.
def coulomb_factor(eta):
    argument = 2 * np.pi * eta
    return argument / np.expm1(argument)


for eta in (-1.0, 0.7):
    rho = mp.mpf("1e-6")
    wave_value = mp.coulombf(0, eta, rho) / rho
    assert abs(float(wave_value**2) / coulomb_factor(eta) - 1) < 1e-4

kT = KB * temp


def thermal_average(function):
    # The substitution energy/kT = y**2 removes the square-root endpoint.
    return quad(lambda y: 4 / np.sqrt(np.pi) * y**2 * np.exp(-y**2)
                * function(y**2 * kT), 0, 7)[0]


def charged_factor(kinetic, sign):
    k = np.sqrt(2 * mass_e * max(kinetic, 1e-7) / HARTREE)
    return coulomb_factor(sign * mass_e / (eps_static * k))


attractive = thermal_average(lambda e: charged_factor(e, -1))
repulsive = thermal_average(lambda e: charged_factor(e, 1))
thermal_ratio = thermal_average(
    lambda e: (photon + e) / photon
    * (depth / (depth + e * mass_e / mass_h))**2)

# Lorentz local field from the surface charge of a polarised sphere.
cavity = quad(lambda u: 2 * np.pi * u**2, -1, 1)[0]
local_factor = (1 + cavity * (index**2 - 1) / (4 * np.pi))**2
assert abs(local_factor - ((index**2 + 2) / 3)**2) < 1e-10

k_thermal = np.sqrt(2 * mass_e * kT / HARTREE)
band_density = quad(lambda y: y**2 * np.exp(-y**2), 0, 8)[0]
band_density *= k_thermal**3 / np.pi**2 / (BOHR * 1e-8)**3

print("Rough GaN-like model; electron capture by a deep acceptor")
show("Gap", gap, "eV")
show("Refractive index", index)
show("Kane energy E_P", kane_energy, "eV")
show("Squared momentum P2", P2, "a.u.")
show("Cell volume", cell_A3, "A^3")
show("Valence hopping", hop_v, "eV")
show("Valence mass", mass_h, "electron masses")
show("Conduction mass", mass_e, "electron masses")
show("Phonon energy", phonon, "eV")
show("Huang-Rhys factor", huang)
show("Temperature", temp, "K")
show("Phonon occupation", N_th)
show("Spin factor", spin)
show("Main transition energy", energy, "eV")
show("Level above valence edge", depth, "eV")
show("Site perturbation", shift, "eV")
show("Mean photon energy", photon, "eV")
show("Effective volume", volume * BOHR**3, "A^3")
show("Photon mode sum / formula", mode_ratio, "", ".6f")
for size, level, rate, coefficient in supercells:
    print(f"Cell {size}^3: level {level:.5f} eV, "
          f"rate {rate:.4e} 1/s, C {coefficient:.4e} cm^3/s")
cell_shift = 100 * (supercells[2][3] / supercells[1][3] - 1)
show("C shift, cell 6^3 to 10^3", cell_shift, "%", ".2e")
show("Radiative C, infinite lattice", rad_main, "cm^3/s", ".3e")
show("Radiative C, infinite lattice", rad_main / TO_CM3S, "a.u.", ".3e")
for E, vol, rad, nonrad in scan:
    print(f"E {E:.1f} eV: v {vol:.1f} A^3, "
          f"C_rad {rad:.2e}, C_nr {nonrad:.2e} cm^3/s")
show("Balance constant 4nP2/(3c^3)", rad_strength, "a.u.", ".3e")
show("Crossover energy", cross, "eV", ".3f")
show("Crossover phonon number", p_cross, "", ".2f")
show("Pocket crossover energy", pocket, "eV", ".3f")
for S in (5.0, 15.0):
    show(f"Crossover, S={S:g}", crossover(S=S), "eV", ".3f")
for T in (77.0, 600.0):
    show(f"Crossover, T={T:g} K", crossover(temperature=T), "eV", ".3f")
for eta2 in (0.1, 10.0):
    show(f"Crossover, eta^2={eta2:g}", crossover(eta2=eta2), "eV", ".3f")
for factor in (0.9, 1.1):
    changed = crossover(S=huang / factor, quantum=phonon * factor)
    show(f"Crossover, phonon x{factor}, same S*Om", changed, "eV", ".3f")
show("Largest broadening factor in C_nr", max(broad_ratios))
show("Lorentz local-field factor in C_rad", local_factor)
show("Crossover with local field", crossover(rad_factor=local_factor),
     "eV", ".3f")
show("Light parent-band mass", light_mass, "electron masses")
show("Radiative C, light parent band", light_rad, "cm^3/s", ".2e")
show("Static dielectric constant", eps_static)
show("Coulomb factor, attractive centre", attractive)
show("Coulomb factor, repulsive centre", repulsive)
show("Thermal-motion factor in C_rad", thermal_ratio)
print(f"Carrier density {carrier_density:.0e} cm^-3; "
      f"ratio to band density {carrier_density / band_density:.3f}")
print(f"Trap density {trap_density:.0e} cm^-3; radiative lifetime "
      f"{1e3 / (rad_main * trap_density):.2f} ms")
print("ALL CHECKS PASSED")
```

It prints:

```
Rough GaN-like model; electron capture by a deep acceptor
Gap: 3.4 eV
Refractive index: 2.4
Kane energy E_P: 15 eV
Squared momentum P2: 0.2756 a.u.
Cell volume: 23 A^3
Valence hopping: 0.3 eV
Valence mass: 1.57 electron masses
Conduction mass: 0.2 electron masses
Phonon energy: 0.04 eV
Huang-Rhys factor: 10
Temperature: 300 K
Phonon occupation: 0.2704
Spin factor: 0.5
Main transition energy: 2 eV
Level above valence edge: 1.4 eV
Site perturbation: 3.015 eV
Mean photon energy: 1.6 eV
Effective volume: 99.71 A^3
Photon mode sum / formula: 1.000000
Cell 4^3: level 1.40245 eV, rate 2.8027e+07 1/s, C 4.1256e-14 cm^3/s
Cell 6^3: level 1.40004 eV, rate 8.3593e+06 1/s, C 4.1529e-14 cm^3/s
Cell 10^3: level 1.40000 eV, rate 1.8058e+06 1/s, C 4.1534e-14 cm^3/s
C shift, cell 6^3 to 10^3: 1.36e-02 %
Radiative C, infinite lattice: 4.153e-14 cm^3/s
Radiative C, infinite lattice: 6.780e-06 a.u.
E 1.2 eV: v 68.0 A^3, C_rad 1.42e-14, C_nr 1.55e-11 cm^3/s
E 1.6 eV: v 79.8 A^3, C_rad 2.49e-14, C_nr 1.13e-15 cm^3/s
E 2.0 eV: v 99.7 A^3, C_rad 4.15e-14, C_nr 6.26e-21 cm^3/s
E 2.4 eV: v 139.1 A^3, C_rad 7.24e-14, C_nr 4.89e-27 cm^3/s
Balance constant 4nP2/(3c^3): 3.427e-07 a.u.
Crossover energy: 1.488 eV
Crossover phonon number: 37.21
Pocket crossover energy: 1.489 eV
Crossover, S=5: 1.016 eV
Crossover, S=15: 1.897 eV
Crossover, T=77 K: 1.348 eV
Crossover, T=600 K: 1.749 eV
Crossover, eta^2=0.1: 1.400 eV
Crossover, eta^2=10: 1.572 eV
Crossover, phonon x0.9, same S*Om: 1.453 eV
Crossover, phonon x1.1, same S*Om: 1.525 eV
Largest broadening factor in C_nr: 1.163
Lorentz local-field factor in C_rad: 6.691
Crossover with local field: 1.416 eV
Light parent-band mass: 0.3141 electron masses
Radiative C, light parent band: 2.74e-13 cm^3/s
Static dielectric constant: 9.5
Coulomb factor, attractive centre: 7.686
Coulomb factor, repulsive centre: 0.0292
Thermal-motion factor in C_rad: 1.017
Carrier density 1e+17 cm^-3; ratio to band density 0.045
Trap density 1e+16 cm^-3; radiative lifetime 2.41 ms
ALL CHECKS PASSED
```
